# Permanent Escape of Hydrogen from a Perfectly Recapturing Trap

**Problem.** A hydrogen atom or ion sits in a trap at the origin of an infinite simple cubic lattice. It detaches at total rate \(k_d\), going with equal probability to any of the six neighbouring sites. Outside the trap it hops at total rate \(\Gamma\), or \(\Gamma/6\) in each direction, including the direction back to the trap. Every arrival at the origin recaptures it. There are no other traps, no boundaries and no forces.

1. At what rate does hydrogen leave permanently, compared with \(k_d\)?
2. In what sense is this a rate, and when does the trap empty exponentially?
3. Evaluate the result for a proton in a 100 nm film of SiO\(_2\) at 400 K, and say what deuterium would change.

Take as rough values for a proton in thermal oxide a site spacing \(a=0.5\) nm, an attempt rate of \(10^{13}\) s\(^{-1}\) and a hop barrier of 0.8 eV. The detachment barrier is set at 1.2 eV, which describes a trap 0.4 eV deeper than an ordinary site. The trap is neutral when empty.

## A tempting solution

After detachment the hydrogen is next to the trap. One of its six possible hops leads back, so it is recaptured with probability \(1/6\) and gets away with probability \(5/6\). Permanent escape therefore has rate \(\tfrac56k_d\). With \(k_d=7.597\times10^{-3}\) s\(^{-1}\), the mean time until the hydrogen has gone for good is
\[
\frac{131.6\ \text{s}}{5/6}\approx158\ \text{s}.
\]

## Where it fails

There are two faults. The first is in the word "away". A hydrogen that does not hop straight back may still wander back later. The probability \(1/6\) covers a return at the second hop, counting the detachment as the first, and omits returns at hops 4, 6, 8 and so on. What is needed is the probability of ever returning.

The second fault is in the word "time". The reciprocal of a rate that acts on trapped hydrogen is a mean time spent in the trap. The clock also runs while the hydrogen is wandering outside and has yet to return. Those excursions will turn out to have no finite mean duration.

## The probability of ever returning

Consider a walk that starts at the origin, with the detachment as its first hop. Let \(p_n\) be the probability that an unrestricted walk is at the origin after \(n\) hops, with \(p_0=1\), and let \(f_n\) be the probability that its first return occurs at hop \(n\). The waiting time in the trap does not affect the sequence of sites, so the return probability after a detachment is Polya's
\[
F=\sum_{n\ge1}f_n .
\]

If the walk is at the origin at hop \(n\ge1\), it returned for the first time at some hop \(m\le n\) and then made a closed walk of \(n-m\) hops:
\[
p_n=\sum_{m=1}^{n}f_m\,p_{n-m}.
\]
Multiply by \(z^n\), with \(0<z<1\), and sum over \(n\ge1\). With \(G(z)=\sum_{n\ge0}p_nz^n\) and \(F(z)=\sum_{n\ge1}f_nz^n\), the left side is \(G(z)-1\) and the right side is a product:
\[
G(z)-1=F(z)G(z),\qquad F(z)=1-\frac1{G(z)} .
\]
All coefficients are non-negative, so the limit \(z\to1\) may be taken term by term:
\[
F=1-\frac1{G_0},\qquad G_0=\sum_{n\ge0}p_n .
\]
Here \(G_0\) is the mean number of visits to the origin, the start included.

To find \(G_0\), let the unrestricted walker hop at random times with unit rate. After time \(\tau\) the number of hops is Poisson distributed, so the probability of being at the origin is \(\sum_n e^{-\tau}\tau^np_n/n!\). Since \(\int_0^\infty e^{-\tau}\tau^n\,d\tau=n!\), integrating over \(\tau\) gives \(\sum_np_n=G_0\).

In this description the three axes are independent. Along one axis, hops in each of the two senses occur at rate \(1/6\). The coordinate is zero when their numbers are equal, which has probability
\[
\sum_{m\ge0}\left[e^{-\tau/6}\frac{(\tau/6)^m}{m!}\right]^2
=e^{-\tau/3}\sum_{m\ge0}\frac{(\tau/6)^{2m}}{(m!)^2}
=e^{-\tau/3}I_0(\tau/3),
\]
where \(I_0\) is the modified Bessel function. All three coordinates must vanish, so
\[
G_0=\int_0^\infty\left[e^{-\tau/3}I_0(\tau/3)\right]^3d\tau=1.5164 ,
\]
by numerical quadrature. For large \(x\), \(e^{-x}I_0(x)\simeq(2\pi x)^{-1/2}\), so the integrand falls as \((3/2\pi\tau)^{3/2}\) and the integral converges. Hence
\[
F=0.3405,\qquad 1-F=\frac1{G_0}=0.6595 .
\]

The first terms show what the tempting solution missed. Hop 2 contributes \(f_2=0.1667\), and hop 4 adds \(f_4=0.0417\). Propagating the probability on a lattice with an absorbing origin gives a returned fraction of 0.3086 after 80 hops. The remainder comes from a slowly converging tail, found below.

## The escape rate

Let \(P(t)\) be the probability that the trap is occupied, and \(S(t)\) the probability that the last detachment has not yet happened. Both start at 1. During \(dt\) a detachment occurs with probability \(k_dP\,dt\). Whatever happened before, it is the last one with probability \(1-F\), because the walk that follows has no memory. Therefore
\[
-\frac{dS}{dt}=(1-F)k_d\,P(t)\equiv k_{\rm esc}P(t),\qquad k_{\rm esc}=0.66\,k_d .
\]
Within the model this holds at all times and for any ratio \(k_d/\Gamma\). It answers the first question: permanent escape proceeds at 0.66 times the detachment rate, per occupied trap.

The total time spent in the trap has a simple distribution. The number of dwells is \(j\) with probability \(F^{j-1}(1-F)\), and each dwell is exponential with Laplace transform \(x=k_d/(k_d+s)\). The transform of the total is
\[
\sum_{j\ge1}F^{j-1}(1-F)x^j=\frac{(1-F)x}{1-Fx}
=\frac{(1-F)k_d}{k_d+s-Fk_d}=\frac{k_{\rm esc}}{k_{\rm esc}+s}.
\]
This is the transform of an exponential distribution with rate \(k_{\rm esc}\). The mean trapped time is \(1/k_{\rm esc}=G_0/k_d\): on average 1.516 dwells of length \(1/k_d\).

## What the clock shows

At \(t=0\) no hydrogen is outside, so \(P\) starts to fall at rate \(k_d\), not \(k_{\rm esc}\). The returns then reduce the net loss. How soon they do so depends on the tail of \(f_n\).

From the large-\(\tau\) form above, the visits to the origin after hop \(N\) add up to
\[
\sum_{n>N}p_n\simeq\int_N^\infty\left(\frac{3}{2\pi\tau}\right)^{3/2}d\tau=\frac{A}{\sqrt N},\qquad
A=2\left(\frac3{2\pi}\right)^{3/2}=0.660 .
\]
Put \(z=e^{-\epsilon}\) with small \(\epsilon\). The smoothed density of visits is \(\tfrac12An^{-3/2}\), so
\[
G_0-G(z)\simeq\frac A2\int_0^\infty n^{-3/2}(1-e^{-\epsilon n})\,dn=A\sqrt{\pi\epsilon}.
\]
The integral equals \(2\sqrt{\pi\epsilon}\), as one integration by parts shows. It follows that
\[
F-F(z)=\frac1{G(z)}-\frac1{G_0}=\frac{G_0-G(z)}{G_0\,G(z)}\simeq\frac{A}{G_0^2}\sqrt{\pi\epsilon}.
\]
This is the same function of \(\epsilon\), with \(A\) replaced by \(b=A/G_0^2=0.287\). Since the tail of \(f_n\) decreases monotonically with \(N\), Karamata's Tauberian theorem allows the step back from \(\epsilon\) to \(N\):
\[
R_N\equiv\sum_{n>N}f_n\simeq\frac{b}{\sqrt N}.
\]
Returns need an even number of hops, so after 80 hops the cut lies midway between 80 and 82. The missing part is \(0.287/\sqrt{81}=0.0319\), and \(0.3086+0.0319=0.3405\) agrees with \(F\).

The mean length of returning excursions follows by summation by parts:
\[
\sum_{n\le N}nf_n=\sum_{k=0}^{N-1}R_k-NR_N\simeq2b\sqrt N-b\sqrt N=b\sqrt N .
\]
It grows without limit. Since a returning excursion occurs with non-zero probability, the mean clock time of the last detachment is infinite on the infinite lattice. On that lattice no finite number of seconds can answer the question as the tempting solution understood it. A film with absorbing electrodes is different, as shown below.

The trap can still empty almost exponentially. Let \(\psi(t)\) be the probability density for a return at time \(t\) after detachment. Then
\[
\frac{dP}{dt}=-k_dP(t)+k_d\int_0^tP(t')\,\psi(t-t')\,dt' .
\]
With \(\hat P\) and \(\hat\psi\) the Laplace transforms, \(s\hat P-1=-k_d\hat P+k_d\hat\psi\hat P\), or
\[
\hat P(s)=\frac1{s+k_d[1-\hat\psi(s)]},\qquad
\hat\psi(s)=\sum_{n\ge1}f_n\left(\frac{\Gamma}{\Gamma+s}\right)^{n-1}.
\]
The exponent is \(n-1\) because the first hop is the detachment itself. For \(s\ll\Gamma\) the sum is \(F(z)\) with \(\epsilon=s/\Gamma\), up to terms of order \(\epsilon\), so
\[
\hat P(s)\simeq\frac1{s+k_{\rm esc}+k_d\,b\sqrt{\pi s/\Gamma}} .
\]
On the time scale of escape, \(s\sim k_{\rm esc}\), and the last term is smaller than \(k_{\rm esc}\) by a factor of order \(\sqrt{k_d/\Gamma}\). When detachment is much slower than hopping, \(P(t)\to e^{-k_{\rm esc}t}\), and by the flux law \(S(t)\) has the same limit. A recursion for \(P\) in steps of one hop time, followed up to \(t=3/k_{\rm esc}\), gives a largest difference from the exponential of 0.0157 for \(k_d/\Gamma=0.004\) and 0.0080 for 0.001. The fixed step is a small approximation: with random hop times, inversion of \(\hat P(s)\) gives 0.0153 and 0.0079. A fourfold smaller ratio about halves the difference, as the square root requires.

At very late times the exponential gives way. Expanding \(\hat P\) for small \(s\) gives the singular term \(-k_db\sqrt{\pi s/\Gamma}/k_{\rm esc}^2\). The inverse transform of \(\sqrt s\) is \(-t^{-3/2}/(2\sqrt\pi)\) for \(t>0\), so
\[
P(t)\simeq\frac{k_d\,b}{2k_{\rm esc}^2\sqrt\Gamma}\,t^{-3/2}.
\]
This is hydrogen recaptured after a very long excursion.

## The proton in SiO\(_2\)

At 400 K, \(k_BT=0.03447\) eV. The two rates are
\[
\Gamma=10^{13}e^{-0.8/0.03447}\ \text{s}^{-1}\approx833\ \text{s}^{-1},\qquad
k_d=10^{13}e^{-1.2/0.03447}\ \text{s}^{-1}\approx7.60\times10^{-3}\ \text{s}^{-1}.
\]
The diffusivity is \(D=a^2\Gamma/6=3.5\times10^{-13}\) cm\(^2\)/s. Permanent escape has the rate
\[
k_{\rm esc}=0.6595\times7.60\times10^{-3}\ \text{s}^{-1}=5.0\times10^{-3}\ \text{s}^{-1},
\]
and the mean trapped time is 200 s, made up of dwells of 132 s each.

Here \(k_d/\Gamma=9.1\times10^{-6}\), so hopping is fast. Eighty hops take about 0.1 s, and they include nine tenths of all returns. The fraction of detachments followed by a return later than \(1/k_d\), that is after more than \(\Gamma/k_d\) hops, is \(0.287\sqrt{9.1\times10^{-6}}\approx9\times10^{-4}\). Scaling the difference found above by the square root of the ratio puts \(P(t)\), on the infinite lattice, within about \(8\times10^{-4}\) of the exponential over three escape times. In this regime 200 s also describes the decay seen on a clock. On the infinite lattice it is still not the mean time of the last detachment, which is infinite, but absorbing electrodes make that mean finite, as shown below.

## How far the number 0.66 can be trusted

**The hop back into the trap.** The model gives this hop the same rate as any other. Suppose it is faster by a factor \(w\), and let \(p\) be the escape probability from a neighbouring site. The other five hops leave the shell of six neighbours. Let \(\alpha\) be the probability that after such a hop the proton never visits the shell again. If it does, symmetry restores the probability \(p\):
\[
p=\frac5{5+w}\left[\alpha+(1-\alpha)p\right]\quad\Rightarrow\quad p\,(w+5\alpha)=5\alpha .
\]
No altered rate enters \(\alpha\), so it can be taken from the case \(w=1\), where \(p=1/G_0\). This gives \(5\alpha=1/(G_0-1)\), and
\[
p=\frac1{1+w(G_0-1)} .
\]
A return barrier lower by 0.05 eV means \(w=4.27\) at 400 K, and the escape fraction drops from 0.66 to 0.31. What happens to the escape rate depends on what is held fixed. If the detachment barrier stays at 1.2 eV, the trap is 0.45 eV deep and \(k_{\rm esc}\) falls with the fraction. If instead the trap depth stays at 0.4 eV, the saddle shared by both hops is lower, \(k_d\) also rises by the factor \(w\), and \(k_{\rm esc}\) doubles.

**A trap at an interface.** Let the trap lie in the last plane before a reflecting wall, with five neighbours. Count a blocked hop as a step in which the proton stays put. Reflection adds an image source one site beyond the wall, so the mean number of visits is \(G_0+G_1\), with \(G_1\) the visits to a neighbour of the source in the full lattice. Each visit to the origin after the start comes from one of six neighbours with probability \(1/6\), hence \(G_0=1+G_1\), and the sum is \(2G_0-1\). Its reciprocal is the probability of never being found at the origin again. That requires a first step that is not blocked, with probability \(5/6\), followed by escape. The escape fraction is therefore
\[
\frac{6/5}{2G_0-1}=0.59 .
\]

**Electric field.** With \(u=qEa/k_BT\), where \(q\) is the proton charge and \(E\) a field along one axis, let hops along and against the field, detachment included, be multiplied by \(e^{\pm u/2}\). The total rate grows by \(W=[4+2\cosh(u/2)]/6\). A return needs equal numbers of both kinds of hop, so the factors cancel and the integrand of \(G_0\) changes only by \(e^{-(W-1)\tau}\). Call the new integral \(g\). It is the mean time at the origin, each visit lasts \(1/W\), and the escape fraction is \(1/(Wg)\). A built-in field of 0.05 MV/cm gives \(u=0.07\) and a fraction of 0.667. An applied 1 MV/cm gives \(u=1.45\) and 0.80.

**Electrodes.** Let both electrodes absorb protons, each \(L=100\) sites from a trap in mid-film. Far from a source the mean number of visits at a distance of \(r\) sites is
\[
\int_0^\infty\left(\frac3{2\pi\tau}\right)^{3/2}e^{-3r^2/2\tau}\,d\tau=\frac3{2\pi r}.
\]
Image sources of alternating sign at distances \(2Lk\) on both sides lower \(G_0\) by
\[
2\sum_{k\ge1}(-1)^{k+1}\frac{3}{2\pi(2Lk)}=\frac{3\ln2}{2\pi L}=0.0033 ,
\]
and the fraction becomes 0.661. The electrodes also cut off long excursions: the slowest diffusion mode of a film of thickness \(d\) decays in \(d^2/(\pi^2D)\approx29\) s, so the late power law does not develop. The mean time of the last detachment is then finite, about 199 s, because the returning excursions add only about 0.1 s to the time spent in the trap. If both surfaces reflect instead, the walk becomes two-dimensional at late times, the integrand falls only as \(1/\tau\), and \(G_0\) diverges. Return is then certain, and there is no permanent escape without another sink. The divergence is only logarithmic, however. The late integrand is about \(3/(4\pi L\tau)\), so for \(L=100\) the mean number of visits grows by about 0.011 for each factor of 100 in time, and on laboratory times the trap still empties at nearly \(0.66\,k_d\).

**A charged trap.** If the empty trap carried a negative charge, its attraction would equal \(k_BT\) at 10.7 nm, for a relative permittivity of 3.9. That is about 21 site spacings, and the free walk is then no approximation at all.

**The real oxide.** A hop barrier near 0.8 eV is a rough typical figure for protons in thermal SiO\(_2\), while the trap depth is an assumed one. The glass is disordered, so neither the cubic lattice nor the equality of barriers applies to it. The estimate for \(w\) shows that lowering the return barrier by only 0.05 eV roughly halves the escape fraction. The absolute rate is more sensitive still: a change of 0.1 eV in the detachment barrier alters \(k_d\) by a factor of 18 at 400 K. Tunnelling adds a further uncertainty. The leading Wigner correction, \((h\nu/k_BT)^2/24\) with \(\nu\) the barrier frequency, raises \(k_d\) by 6% if \(\nu\) equals the attempt rate. It grows as \(\nu^2\), so the effect would be larger for a sharper barrier, where this leading term also becomes too small: for a barrier frequency of 1000 cm\(^{-1}\) it gives a factor 1.54, while the full result for a parabolic barrier is 1.85. With the same parameters at 300 K, the mean trapped time is about 250 days.

## Deuterium

The fraction \(1-F\) depends on the sequence of sites and not on how fast the sites are visited. Replacing hydrogen by deuterium changes \(k_d\) and \(\Gamma\) but leaves 0.66 as it is, provided the hop back into the trap remains equivalent to the others for both isotopes. Then
\[
\frac{k_{\rm esc}^{\rm H}}{k_{\rm esc}^{\rm D}}=\frac{k_d^{\rm H}}{k_d^{\rm D}} .
\]
The isotope effect on permanent escape is that of a single detachment, and recapture neither enhances nor dilutes it.

Two simple estimates indicate its possible size. Both leave out tunnelling, which favours hydrogen and would raise the ratio further, so neither is a bound. If the motion is classical and the barriers are equal, attempt rates scale as the inverse square root of the mass, and the ratio is 1.41. If instead one stretching mode, with a quantum of roughly 0.45 eV for hydrogen, loses all its zero-point energy at the saddle, hydrogen has the lower barrier by
\[
\frac{0.45\ \text{eV}}2\left(1-\frac1{\sqrt2}\right)\approx0.066\ \text{eV}.
\]
With equal prefactors the ratio at 400 K is then \(e^{0.0659/0.03447}\approx6.8\). The factor \(1/\sqrt2\) treats the neighbouring oxygen as immovable; with the reduced masses of O–H and O–D the ratio is about 5.9. A measured ratio of escape rates would thus carry information about the detachment step, while the 0.66 cancels from it. The numerical output below lists the main values used here.

## Computed results

```
Mean visits to origin G0: 1.516386
Polya return probability F: 0.340537
Escape fraction 1-F: 0.659463
Returned within 80 hops, lattice propagation: 0.30859
Same plus late-return tail: 0.34047
Returned at hop 2: 0.16667; at hop 4: 0.04167
Tail constant A: 0.6598; A/G0^2: 0.2870
Trapped time x k_d x (1-F), at k_d/Gamma 0.02: 0.99989
Max |P - exponential| at k_d/Gamma 0.004: 0.0157
Max |P - exponential| at k_d/Gamma 0.001: 0.0080
Temperature: 400 K; kT: 0.03447 eV
Site spacing: 0.5 nm; film: 100 nm
Attempt rate: 1e+13 1/s
Hop barrier: 0.8 eV; detachment barrier: 1.2 eV
Hop rate Gamma: 832.6 1/s
Diffusivity: 3.47e-13 cm2/s
Detachment rate k_d: 7.597e-03 1/s
Permanent escape rate k_esc: 5.010e-03 1/s
Mean dwell per capture 1/k_d: 131.6 s
Mean total trapped time 1/k_esc: 199.6 s
Mean number of detachments: 1.516
k_d/Gamma: 9.12e-06
Detachments returning later than 1/k_d: 8.67e-04
Max |P - exponential|, scaled to example: 7.66e-04
Built-in field 0.05 MV/cm: u = 0.0725, escape fraction 0.6670
Applied field 1.0 MV/cm: u = 1.451, escape fraction 0.7991
Absorbing electrodes 100 sites away: escape fraction 0.6609
Other traps 1e+17 1/cm3 (site share 1.25e-05): escape fraction 0.6609
Trap at reflecting interface: escape fraction 0.5903
Return barrier lower by 0.05 eV: w = 4.27, escape fraction 0.3122
Coulomb capture radius, charged trap, permittivity 3.9: 10.7 nm
Rate factor for 0.1 eV barrier change: 18.2
Wigner tunnelling factor on k_d: 1.060
Escape rate at 300 K: 4.57e-08 1/s (mean trapped time 253 days)
H/D rate ratio, classical: 1.414
Stretch quantum (rough): 0.45 eV; H-D zero-point difference: 0.0659 eV
H/D rate ratio, stretch zero-point energy lost at saddle: 6.8
```
